**Silylene stabilization energy: the exercise and an independent calculation**

Walsh's divalent state stabilization energy is DSSE = D1 − D2, where D1 and D2 are the enthalpies for removing one H atom from SiH4 and from SiH3. The given values, 384 and 288 kJ/mol, yield 96 kJ/mol. The program asserts that 2 SiH3 → SiH4 + SiH2 is the second dissociation minus the first, with enthalpy −DSSE, and that a shift in the SiH3 enthalpy counts twice. It then computes the enthalpies from CCSD(T) energies with Hartree–Fock geometries and vibrations, and obtains a DSSE of 89.9 kJ/mol at 298.15 K. The assertions require D1 and D2 to lie within 25 kJ/mol of the given values and the DSSE within 15 kJ/mol. With triplet SiH2 the difference falls to 6.5 kJ/mol, and the program asserts that it stays below 30 % of the singlet value. Further assertions require the SiH2 lone-pair orbital to have a larger Si s share than the odd-electron orbital of SiH3, correlation to add more than 20 kJ/mol to the DSSE, and vibrations to change it by less than 6 kJ/mol. The output shows s shares of 25 % and 7 %, a correlation contribution of about 64 kJ/mol and a vibrational contribution of −0.9 kJ/mol.

## Numerical verification

```python
"""
Result under test: Walsh's divalent state stabilization energy (DSSE) of SiH2,
    DSSE = D1 - D2 = 384 - 288 = 96 kJ/mol,
D1: enthalpy of SiH4 -> SiH3 + H,  D2: enthalpy of SiH3 -> SiH2 + H.
The given values are compared with an ab initio calculation:
geometry and vibrations HF/6-31G*, energies frozen-core CCSD(T) with
cc-pVTZ on Si and cc-pVDZ on H.  Enthalpies refer to 298.15 K.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, cc, grad, lib

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy"][0] * const.N_A / 1000
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
AMU = const.atomic_mass / const.m_e
TEMP = 298.15
RT = const.R * TEMP / 1000
ENERGY_BASIS = {"Si": "cc-pvtz", "H": "cc-pvdz"}

# ---- the exercise with its given values ----
D1, D2 = 384.0, 288.0
dsse = D1 - D2

# Which combination of the two dissociations is 2 SiH3 -> SiH4 + SiH2?
# Species order: SiH4, SiH3, SiH2, H; products positive.
dissociations = np.array([[-1, 1, 0, 1], [0, -1, 1, 1]], float)
disproportionation = np.array([1, -2, 1, 0], float)
weights = np.linalg.lstsq(dissociations.T, disproportionation, rcond=None)[0]
assert np.allclose(dissociations.T @ weights, disproportionation)
h_disp = float(weights @ [D1, D2])
assert abs(h_disp + dsse) < 1e-9

# Shift the enthalpy of the radical alone and rebuild both dissociations.
shift = 4.0
ladder = np.array([0.0, D1 + shift, D1 + D2])
d1_shifted, d2_shifted = np.diff(ladder)
dsse_shifted = d1_shifted - d2_shifted
assert abs(dsse_shifted - dsse - 2 * shift) < 1e-9

print("GIVEN VALUES")
print(f"D1, SiH4 -> SiH3 + H: {D1:.0f} kJ/mol")
print(f"D2, SiH3 -> SiH2 + H: {D2:.0f} kJ/mol")
print(f"DSSE = D1 - D2: {dsse:.0f} kJ/mol")
print(f"DSSE converted: {dsse / const.calorie:.1f} kcal/mol")
print(f"Both removals, D1 + D2: {D1 + D2:.0f} kJ/mol")
print(f"Equal-bond reference, 2 D1: {2 * D1:.0f} kJ/mol")
print(f"Weights of (D1, D2) in disproportionation: "
      f"{weights[0]:.0f}, {weights[1]:.0f}")
print(f"2 SiH3 -> SiH4 + SiH2: {h_disp:.0f} kJ/mol")
print(f"Shift of SiH3 enthalpy: {shift:.0f} kJ/mol")
print(f"Shifted D1, D2, DSSE: {d1_shifted:.0f}, {d2_shifted:.0f}, "
      f"{dsse_shifted:.0f} kJ/mol", flush=True)


# ---- independent ab initio calculation ----
def start_geometry(n_h, r, angle_deg):
    """Coordinates in bohr, and operations taking the first H to each H."""
    half = np.radians(angle_deg) / 2
    if n_h == 4:
        signs = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
        first = np.ones(3) / np.sqrt(3)
        ops = [np.diag(s).astype(float) for s in signs]
    elif n_h == 3:
        s = 2 / np.sqrt(3) * np.sin(half)
        first = np.array([s, 0, np.sqrt(1 - s**2)])
        ops = [np.array([[np.cos(p), -np.sin(p), 0],
                         [np.sin(p), np.cos(p), 0], [0, 0, 1]])
               for p in 2 * np.pi * np.arange(3) / 3]
    else:
        first = np.array([np.sin(half), 0, np.cos(half)])
        ops = [np.eye(3), np.diag([-1.0, -1.0, 1.0])]
    hydrogens = np.array([op @ first for op in ops]) * r / BOHR
    return np.vstack([np.zeros(3), hydrogens]), ops


def mean_field(coords, spin, basis, dm0=None):
    symbols = ["Si"] + ["H"] * (len(coords) - 1)
    mol = gto.M(atom=list(zip(symbols, coords.tolist())), unit="Bohr",
                basis=basis, spin=spin, verbose=0)
    mf = scf.UHF(mol) if spin else scf.RHF(mol)
    mf.conv_tol = 1e-9
    mf.conv_tol_grad = 2e-6
    mf.kernel(dm0=dm0)
    assert mf.converged
    return mf


def gradient(mf):
    return mf.nuc_grad_method().kernel()


def hessian_matrix(coords, ops, spin, dm0, step=0.02):
    """Gradient differences for one H; the other rows follow by symmetry."""
    n = len(coords)
    row = np.zeros((n, 3, 3))
    for c in range(3):
        move = np.zeros_like(coords)
        move[1, c] = step
        plus = gradient(mean_field(coords + move, spin, "6-31g*", dm0))
        minus = gradient(mean_field(coords - move, spin, "6-31g*", dm0))
        row[:, c, :] = (plus - minus) / (2 * step)
    k = np.zeros((n, n, 3, 3))
    for j, op in enumerate(ops, start=1):
        for a in range(n):
            distance = np.linalg.norm(coords - op @ coords[a], axis=1)
            image = int(np.argmin(distance))
            assert distance[image] < 1e-8
            k[j, image] = op @ row[a] @ op.T
    for b in range(1, n):
        k[0, b] = k[b, 0].T
    k[0, 0] = -k[0, 1:].sum(axis=0)
    h = k.transpose(0, 2, 1, 3).reshape(3 * n, 3 * n)
    assert np.abs(h - h.T).max() < 2e-3, "force constants not symmetric"
    return (h + h.T) / 2


def relax(coords, ops, spin):
    """Newton steps with the starting Hessian, without rigid motions."""
    mf = mean_field(coords, spin, "6-31g*")
    h = hessian_matrix(coords, ops, spin, mf.make_rdm1())
    val, vec = np.linalg.eigh(h)
    val, vec = val[6:], vec[:, 6:]
    for _ in range(10):
        g = gradient(mf).ravel()
        if np.abs(g).max() < 1e-4:
            break
        coords = coords - (vec @ ((vec.T @ g) / val)).reshape(-1, 3)
        mf = mean_field(coords, spin, "6-31g*", mf.make_rdm1())
    assert np.abs(g).max() < 1e-4, "geometry not converged"
    return coords, mf, h


def vibrational_energies(mol, h):
    """Zero-point energy and thermal vibrational energy in kJ/mol."""
    mass = np.repeat(mol.atom_mass_list(), 3) * AMU
    squares = np.linalg.eigvalsh(h / np.sqrt(np.outer(mass, mass)))[6:]
    assert squares.min() > 0, "not a minimum"
    quanta = np.sqrt(squares) * HARTREE
    return quanta.sum() / 2, (quanta / np.expm1(quanta / RT)).sum()


def silicon_s_share(mf):
    """Loewdin share of Si s functions in the highest occupied orbital."""
    mol = mf.mol
    c = mf.mo_coeff if mol.spin == 0 else mf.mo_coeff[0]
    w, u = np.linalg.eigh(mol.intor("int1e_ovlp"))
    orbital = (u * np.sqrt(w)) @ u.T @ c[:, mol.nelec[0] - 1]
    is_s = np.array([a[0] == 0 and a[2][-1] == "s"
                     for a in mol.ao_labels(fmt=None)])
    return float((orbital[is_s] ** 2).sum())


species = {"SiH4": (4, 1.475, 109.4712206, 0), "SiH3": (3, 1.476, 110.8, 1),
           "SiH2 singlet": (2, 1.51, 93.4, 0),
           "SiH2 triplet": (2, 1.475, 117.8, 2)}
e_hf, e_cc, zpe, thermal, s_share = {}, {}, {}, {}, {}
relaxed, largest_move = {}, 0.0
print("COMPUTED GEOMETRY AND VIBRATION, HF/6-31G*")
for name, (n_h, r0, a0, spin) in species.items():
    start, ops = start_geometry(n_h, r0, a0)
    xyz, mf_small, h = relax(start, ops, spin)
    relaxed[name] = xyz
    largest_move = max(largest_move, np.abs(xyz - start).max() * BOHR)
    zpe[name], thermal[name] = vibrational_energies(mf_small.mol, h)
    s_share[name] = silicon_s_share(mf_small)
    b1, b2 = xyz[1] - xyz[0], xyz[2] - xyz[0]
    r1, r2 = np.linalg.norm(b1), np.linalg.norm(b2)
    angle = np.degrees(np.arccos(b1 @ b2 / (r1 * r2)))
    print(f"{name}: r(SiH) {r1 * BOHR:.3f} angstrom, "
          f"angle HSiH {angle:.1f} deg, "
          f"zero-point {zpe[name]:.1f} kJ/mol", flush=True)
# Vibrations belong to the starting geometry, which must be near the minimum.
print(f"Largest coordinate change in relaxation: {largest_move:.3f} angstrom")
assert largest_move < 0.05
print(f"Si s share, SiH2 lone pair: {100*s_share['SiH2 singlet']:.0f} %")
print(f"Si s share, SiH3 odd electron: {100*s_share['SiH3']:.0f} %",
      flush=True)

for name, xyz in relaxed.items():
    mf = mean_field(xyz, species[name][3], ENERGY_BASIS)
    solver = cc.CCSD(mf, frozen=5)
    solver.conv_tol = 1e-6
    solver.conv_tol_normt = 1e-4
    solver.kernel()
    assert solver.converged
    e_hf[name] = mf.e_tot * HARTREE
    e_cc[name] = (solver.e_tot + solver.ccsd_t()) * HARTREE

h_atom = gto.M(atom="H 0 0 0", basis="cc-pvdz", spin=1, verbose=0)
e_h = scf.UHF(h_atom).kernel() * HARTREE


def dissociation(parent, product, energy):
    return energy[product] + e_h - energy[parent]


# Nonlinear molecules: translation + rotation + pV = 4 RT; H atom: 5/2 RT.
enthalpy = {k: e_cc[k] + zpe[k] + thermal[k] + 4 * RT for k in species}
calc_d1 = dissociation("SiH4", "SiH3", enthalpy) + 2.5 * RT
calc_d2 = dissociation("SiH3", "SiH2 singlet", enthalpy) + 2.5 * RT
calc_d2_trip = dissociation("SiH3", "SiH2 triplet", enthalpy) + 2.5 * RT
calc_dsse = calc_d1 - calc_d2
calc_dsse_trip = calc_d1 - calc_d2_trip
gap = enthalpy["SiH2 triplet"] - enthalpy["SiH2 singlet"]


def electronic_dsse(energy):
    return (dissociation("SiH4", "SiH3", energy)
            - dissociation("SiH3", "SiH2 singlet", energy))


dsse_hf, dsse_cc = electronic_dsse(e_hf), electronic_dsse(e_cc)
nuclear_part = calc_dsse - dsse_cc

print("COMPUTED ENERGIES, CCSD(T) unless stated")
print(f"Temperature: {TEMP:.2f} K; 5/2 RT: {2.5 * RT:.1f} kJ/mol")
print(f"D1 at this temperature: {calc_d1:.1f} kJ/mol")
print(f"D2 at this temperature: {calc_d2:.1f} kJ/mol")
print(f"DSSE at this temperature: {calc_dsse:.1f} kJ/mol")
print(f"Computed minus given DSSE: {calc_dsse - dsse:.1f} kJ/mol")
print(f"D2 to triplet SiH2: {calc_d2_trip:.1f} kJ/mol")
print(f"D1 - D2 with triplet SiH2: {calc_dsse_trip:.1f} kJ/mol")
print(f"Triplet above singlet SiH2: {gap:.1f} kJ/mol")
print(f"Electronic DSSE, Hartree-Fock: {dsse_hf:.1f} kJ/mol")
print(f"Electronic DSSE, CCSD(T): {dsse_cc:.1f} kJ/mol")
print(f"Vibrational part of DSSE: {nuclear_part:.1f} kJ/mol", flush=True)

# Tolerances allow for the finite basis, which misses part of each pair energy;
# the errors are larger in single dissociations than in their difference.
assert abs(calc_d1 - D1) < 25
assert abs(calc_d2 - D2) < 25
assert abs(calc_dsse - dsse) < 15
# Unpairing the two nonbonding electrons removes most of the stabilization.
assert abs(calc_dsse_trip) < 0.3 * calc_dsse
# The lone pair is richer in s than the odd-electron orbital of the radical.
assert s_share["SiH2 singlet"] > s_share["SiH3"]
# Hartree-Fock misses much of the energy of the newly formed pair.
assert dsse_cc - dsse_hf > 20
# Vibrational terms nearly cancel between the two dissociations.
assert abs(nuclear_part) < 6
print("all tests passed")
```

Output:

```
GIVEN VALUES
D1, SiH4 -> SiH3 + H: 384 kJ/mol
D2, SiH3 -> SiH2 + H: 288 kJ/mol
DSSE = D1 - D2: 96 kJ/mol
DSSE converted: 22.9 kcal/mol
Both removals, D1 + D2: 672 kJ/mol
Equal-bond reference, 2 D1: 768 kJ/mol
Weights of (D1, D2) in disproportionation: -1, 1
2 SiH3 -> SiH4 + SiH2: -96 kJ/mol
Shift of SiH3 enthalpy: 4 kJ/mol
Shifted D1, D2, DSSE: 388, 284, 104 kJ/mol
COMPUTED GEOMETRY AND VIBRATION, HF/6-31G*
SiH4: r(SiH) 1.475 angstrom, angle HSiH 109.5 deg, zero-point 88.2 kJ/mol
SiH3: r(SiH) 1.476 angstrom, angle HSiH 110.9 deg, zero-point 60.2 kJ/mol
SiH2 singlet: r(SiH) 1.509 angstrom, angle HSiH 93.3 deg, zero-point 33.2 kJ/mol
SiH2 triplet: r(SiH) 1.472 angstrom, angle HSiH 118.0 deg, zero-point 34.3 kJ/mol
Largest coordinate change in relaxation: 0.003 angstrom
Si s share, SiH2 lone pair: 25 %
Si s share, SiH3 odd electron: 7 %
COMPUTED ENERGIES, CCSD(T) unless stated
Temperature: 298.15 K; 5/2 RT: 6.2 kJ/mol
D1 at this temperature: 366.3 kJ/mol
D2 at this temperature: 276.3 kJ/mol
DSSE at this temperature: 89.9 kJ/mol
Computed minus given DSSE: -6.1 kJ/mol
D2 to triplet SiH2: 359.7 kJ/mol
D1 - D2 with triplet SiH2: 6.5 kJ/mol
Triplet above singlet SiH2: 83.4 kJ/mol
Electronic DSSE, Hartree-Fock: 26.9 kJ/mol
Electronic DSSE, CCSD(T): 90.8 kJ/mol
Vibrational part of DSSE: -0.9 kJ/mol
all tests passed
```
